# Fixed and regenerated k-point grids in energy–strain calculations of elastic constants: a program that tests the result

```python
# Result under test. C(dl) = [E(dl)-2E(0)+E(-dl)]/(V dl^2), eps_L(g) = E_L(g)-E_exact(g).
#  fixed reduced grid L : error of C = eps''(0)/V + O(dl^2)
#  grids L+,L0,L-       : error = (e+ + e- -2e0)/(V dl^2) + (e+' - e-')/(V dl) + (e+''+e-'')/(2V) + O(dl)
#  eps_L = sum of Fourier coefficients f_R over nonzero superlattice vectors R
#  unsmeared metal on a fixed grid: kink, error ~ 1/dl; Fermi-Dirac smearing removes it.
# Model (Hartree a.u.): CsCl structure, on-site +-D, hopping t0 exp(-beta x), repulsion
# A exp(-lam x) per bond, x = d/d0-1; g = engineering xy shear; kappa = reduced k.
# A grid is a Hermite-form superlattice with rows (a,0,0),(b,c,0),(d,e,f).
import itertools
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq

GPA = pc['Hartree energy'][0] / pc['Bohr radius'][0]**3 / 1e9
alat, D, t0, beta, lam, rmin, NMAX = 6.0, 0.1, 0.03, 3.0, 12.0, 4.4, 128
V = alat**3
rho8 = np.array(list(itertools.product([.5, -.5], repeat=3)))
rho = rho8[rho8[:, 2] > 0]
sgn = np.sign(rho[:, 0] * rho[:, 1])
t1, t2 = -beta * sgn / 3 * t0, t0 * (beta**2 / 9 - beta / 18) * np.ones(4)

def shear(g):
    F = np.eye(3); F[0, 1] = F[1, 0] = g / 2
    return F
def stretch(F, r):
    return np.linalg.norm(r @ F.T, axis=1) / (np.sqrt(3) / 2) - 1
def cosines(k):
    return 2 * np.cos(2 * np.pi * k @ rho.T)
def level(c, F):
    h = c @ (t0 * np.exp(-beta * stretch(F, rho)))
    return np.sqrt(D**2 + h**2)
def derivs(c):   # analytic level and its first two shear derivatives at g = 0
    h, h1, h2 = c @ (t0 * np.ones(4)), c @ t1, c @ t2
    E = np.sqrt(D**2 + h**2)
    return E, h * h1 / E, h * h2 / E + D**2 * h1**2 / E**3
def band(c, g):
    return -2 * level(c, shear(g)).mean()
def mesh(*n):
    return np.stack(np.meshgrid(*[np.arange(i) for i in n], indexing='ij'), -1).reshape(-1, 3)

# reduced-coordinate level against diagonalization of the Cartesian Bloch Hamiltonian
rng = np.random.default_rng(1)
for kap in rng.random((20, 3)):
    F = shear(0.07); Am = alat * F.T; k = kap @ (2 * np.pi * np.linalg.inv(Am).T)
    bonds = rho8 @ Am
    tj = t0 * np.exp(-beta * (np.linalg.norm(bonds, axis=1) / (alat * 3**.5 / 2) - 1))
    off = -np.sum(tj * np.exp(1j * bonds @ k))
    low = np.linalg.eigvalsh(np.array([[D, off], [np.conj(off), -D]]))[0]
    assert abs(low + level(cosines(kap[None]), F)[0]) < 1e-13

# converged reference, checked by Gauss-Legendre quadrature
nd = 55
cd = cosines(mesh(nd, nd, nd) / nd)
xg, wg = np.polynomial.legendre.leggauss(48); ix = mesh(48, 48, 48)
gl = -2 * np.sum(np.prod(wg[ix] / 2, axis=1) * level(cosines(xg[ix] / 2), shear(0.02)))
assert abs(gl - band(cd, 0.02)) < 1e-10
Ed, Ed1, Ed2 = derivs(cd)
Arep = beta * 2 * np.mean((Ed**2 - D**2) / Ed) / (8 * lam)
def rep(F):
    return Arep * np.exp(-lam * stretch(F, rho8)).sum()
iso = [-2 * level(cd, s * np.eye(3)).mean() + rep(s * np.eye(3)) for s in (1 + 1e-5, 1 - 1e-5)]
assert abs(iso[0] - iso[1]) / 2e-5 < 1e-7          # zero pressure
C44 = (-2 * Ed2.mean() + 8 * Arep * (lam**2 / 9 - lam / 18)) / V
cache = {}
def exact(g):
    if g not in cache:
        cache[g] = band(cd, g)
    return cache[g]
def Cfd(ep, e0, em, dl):
    return (ep + rep(shear(dl)) - 2 * e0 - 2 * rep(shear(0)) + em + rep(shear(-dl))) / (V * dl**2)
assert C44 > 0 and abs(Cfd(exact(.002), exact(0.), exact(-.002), .002) / C44 - 1) < 1e-4

# grid generator
def member(H, x, y, z):
    a, b, c, d, e, f = H
    n3 = z // f; y2 = y - n3 * e; n2 = y2 // c
    return (z % f == 0) & (y2 % c == 0) & ((x - n2 * b - n3 * d) % a == 0)
def mat(H):
    a, b, c, d, e, f = H
    return np.array([[a, 0, 0], [b, c, 0], [d, e, f]])
OH = [np.diag(s) @ np.eye(3, dtype=int)[list(p)] for p in itertools.permutations(range(3))
      for s in itertools.product([1, -1], repeat=3)]
def group(g):
    G = shear(g).T @ shear(g)
    return [W for W in OH if np.allclose(W.T @ G @ W, G, rtol=0, atol=1e-12)]
def points(H):   # integer coordinates N*kappa mod N
    N = H[0] * H[2] * H[5]
    return np.rint(N * mesh(H[0], H[2], H[5]) @ np.linalg.inv(mat(H)).T).astype(int) % N, N
def irreducible(H, G):
    K, N = points(H)
    lab = np.min([((K @ W.T) % N) @ np.array([N * N, N, 1]) for W in G], axis=0)
    u, w = np.unique(lab, return_counts=True)
    return np.stack([u // N**2, u // N % N, u % N], 1) / N, w / N
vec = mesh(13, 13, 13) - 6; vec = vec[np.any(vec != 0, axis=1)]
cands = []   # lattices with the mirrors shared by all strains used, not too short
for a in range(5, NMAX + 1):
    for c in range(1, NMAX // a + 1):
        b, d, e = mesh(a, a, c).T
        for f in range(1, NMAX // (a * c) + 1):
            H = (a, b, c, d, e, f)
            ok = member(H, 0, a, 0) & member(H, c, b, 0) & member(H, e, d, f) & member(H, d, e, -f)
            for i in np.nonzero(ok)[0]:
                Hi = (a, int(b[i]), c, int(d[i]), int(e[i]), f)
                v = vec[member(Hi, *vec.T)]
                if np.linalg.norm(v, axis=1).min() > 0.95 * rmin:
                    cands.append((Hi, v))
def generate(g):
    G, best = group(g), []
    for H, v in cands:
        r = np.linalg.norm(v @ shear(g).T, axis=1).min()
        if r >= rmin and all(member(H, *(mat(H) @ W.T).T).all() for W in G):
            best.append((len(irreducible(H, G)[1]), -round(r, 9), H))
    return min(best)
n0, r0, H0 = generate(0.); nP, rP, HP = generate(.01); nM, rM, HM = generate(-.01)
assert H0 != HP and H0 != HM and len(group(0.)) == 48 and len(group(1e-4)) == 8
for dl in (.02, .005, .004, .002):
    assert generate(dl)[2] == HP and generate(-dl)[2] == HM
def cgrid(H):
    K, N = points(H)
    assert len(np.unique(K, axis=0)) == N
    return cosines(K / N)
c0, cP, cM = cgrid(H0), cgrid(HP), cgrid(HM)
def eps(c, g):
    return band(c, g) - exact(g)
def taylor(c):
    return [-2 * (u.mean() - w.mean()) for u, w in zip(derivs(c), (Ed, Ed1, Ed2))]
T0, TP, TM = taylor(c0), taylor(cP), taylor(cM)

# sampling error as a superlattice Fourier sum; exponential bound on f_R
R = (mesh(nd, nd, nd) + nd // 2) % nd - nd // 2
nonzero = np.any(R != 0, axis=1)
for g in (0.02, 0.):
    fR = np.fft.fftn((-2 * level(cd, shear(g))).reshape(nd, nd, nd)).real.ravel() / nd**3
    for H, c in ((H0, c0), (HP, cP), (HM, cM)):
        assert abs(fR[member(H, *R.T) & nonzero].sum() - eps(c, g)) < 1e-9
y0 = np.arcsinh(D / (8 * t0)); Kb = 2 * np.sqrt(D**2 + (8 * t0 * np.cosh(y0))**2)
assert np.all(np.abs(fR) <= Kb * np.exp(-2 * y0 * np.abs(R).max(axis=1)))

# fixed grids: constant and linear parts cancel, remainder scales as dl^2
def d2(cp, cz, cm, dl):
    return (eps(cp, dl) - 2 * eps(cz, 0.) + eps(cm, -dl)) / dl**2
assert abs(TP[1]) > 1e-7 and abs(T0[1]) < 1e-13
assert abs((eps(cP, .002) - eps(cP, -.002)) / .004 / TP[1] - 1) < 1e-3
ratfix = [(d2(c, c, c, .02) - T[2]) / (d2(c, c, c, .01) - T[2]) for c, T in ((c0, T0), (cP, TP))]
assert all(abs(r - 4) < 0.1 for r in ratfix)
# regenerated grids: three-term law, remainder scales as dl
def law(dl):
    return (TP[0] + TM[0] - 2 * T0[0]) / dl**2 + (TP[1] - TM[1]) / dl + (TP[2] + TM[2]) / 2
ratreg = (d2(cP, c0, cM, .004) - law(.004)) / (d2(cP, c0, cM, .002) - law(.002))
assert abs(ratreg - 2) < 0.1 and abs(eps(cP, .01) - eps(cM, -.01)) < 1e-14
assert abs(d2(c0, c0, c0, .01)) < 0.1 * abs(d2(cP, c0, cM, .01))
J = TP[0] - T0[0]
conv = {n: taylor(cgrid((n, 0, n, 0, 0, n))) for n in (4, 8, 12, 16)}
assert abs(conv[16][2]) < 1e-2 * abs(conv[4][2])

# symmetry reduction: strained group is right, cubic group is wrong
def reduced(G, g):
    k, w = irreducible(H0, G)
    return -2 * w @ level(cosines(k), shear(g))
assert abs(reduced(group(.01), .01) - band(c0, .01)) < 1e-14
assert abs(reduced(OH, .01) - band(c0, .01)) > 1e-6
Cwrong = Cfd(reduced(OH, .01), reduced(OH, 0.), reduced(OH, -.01), .01)
assert abs(Cwrong / Cfd(band(c0, .01), band(c0, 0.), band(c0, -.01), .01) - 1) > 1e-3

# metal: one electron per cell on the fixed unstrained-choice grid
N0 = len(c0); nocc = N0 // 2; kT = 0.01
E, E1, E2 = derivs(c0)
def sharp(g):
    return 2 * np.sort(-level(c0, shear(g)))[:nocc].sum() / N0
eF = np.sort(-E)[nocc - 1]; star = np.abs(-E - eF) < 1e-10
m = nocc - int(np.sum(-E < eF - 1e-10)); sl = np.sort(-E1[star])
kink = 2 * (sl[:m].sum() - sl[::-1][:m].sum()) / N0
def xk(dl):
    return (sharp(dl) - 2 * sharp(0.) + sharp(-dl)) / dl
assert abs(kink) > 1e-4 and abs((2 * xk(5e-4) - xk(1e-3)) / kink - 1) < 1e-3
def free(g):
    w = level(c0, shear(g)); w = np.concatenate([-w, w])
    mu = brentq(lambda u: 2 * np.sum(1 / (1 + np.exp((w - u) / kT))) / N0 - 1, -.4, .4, xtol=1e-15)
    return mu - 2 * kT * np.logaddexp(0, -(w - mu) / kT).sum() / N0, mu
w, w1, w2 = (np.concatenate([-u, u]) for u in (E, E1, E2))
occ = 1 / (1 + np.exp((w - free(0.)[1]) / kT)); p = occ * (1 - occ) / kT
F2 = 2 * (occ @ w2 - p @ ((w1 - p @ w1 / p.sum()) * w1)) / N0
def smooth(dl):
    return (free(dl)[0] - 2 * free(0.)[0] + free(-dl)[0]) / dl**2
assert abs(smooth(.002) / F2 - 1) < 1e-3

print(f"a = {alat} bohr, V = {V:.0f} bohr^3, D = {D} Ha, t0 = {t0} Ha")
print(f"beta = {beta}, lam = {lam}, r_min = {rmin} a, N_max = {NMAX}")
print(f"1 Ha/bohr^3 = {GPA:.1f} GPa")
print(f"A (zero pressure) = {Arep:.6e} Ha")
print(f"converged band energy = {exact(0.):.8f} Ha")
print(f"C44 converged = {C44:.6e} Ha/bohr^3 = {C44*GPA:.3f} GPa")
print(f"y0 = {y0:.4f}, decay rate 2 y0 = {2*y0:.4f}, K = {Kb:.4f} Ha")
for s, H, n, r, T in (("L0", H0, n0, r0, T0), ("L+", HP, nP, rP, TP), ("L-", HM, nM, rM, TM)):
    print(f"{s}: rows {mat(H).tolist()}, N = {H[0]*H[2]*H[5]}, N_irr = {n}, shortest = {-r:.4f} a")
    print(f"{s}: eps = {T[0]:.4e} Ha, eps' = {T[1]:.4e} Ha, eps'' = {T[2]:.4e} Ha")
print(f"L0 under strained group: N_irr = {len(irreducible(H0, group(.01))[1])}")
print(f"eps''/eps: L0 {T0[2]/T0[0]:.2f}, L+ {TP[2]/TP[0]:.2f}")
print(f"fixed-grid limit eps''/V: L0 {T0[2]/V*GPA:.4f} GPa, L+ {TP[2]/V*GPA:.4f} GPa")
print(f"step J = {J:.4e} Ha, crossover strain = {np.sqrt(2*abs(J)/abs(T0[2])):.3f}")
print(f"|J| allowed for 1% of C44 at dl=0.01: {0.01*C44*V*1e-4/2:.3e} Ha")
for dl in (.02, .01, .005):
    Cs = [Cfd(exact(dl), exact(0.), exact(-dl), dl)] + \
         [Cfd(band(x, dl), band(y, 0.), band(z, -dl), dl)
          for x, y, z in ((c0, c0, c0), (cP, cP, cP), (cP, c0, cM))]
    print(f"dl={dl}: C44 conv {Cs[0]*GPA:.3f}, fixed L0 {Cs[1]*GPA:.3f}, "
          f"fixed L+ {Cs[2]*GPA:.3f}, regenerated {Cs[3]*GPA:.3f} GPa")
    print(f"dl={dl}: regen error {(Cs[3]-Cs[0])*GPA:.3f}; terms {2*J/dl**2/V*GPA:.3f}, "
          f"{(TP[1]-TM[1])/dl/V*GPA:.3f}, {(TP[2]+TM[2])/2/V*GPA:.3f} GPa")
print(f"remainder ratios on halving dl: fixed {ratfix[0]:.3f}, {ratfix[1]:.3f}; regenerated {ratreg:.3f}")
for n, T in conv.items():
    print(f"{n}^3 grid: eps = {T[0]:.3e} Ha, eps''/V = {T[2]/V*GPA:.3e} GPa")
print(f"C44 with cubic irreducible set reused, dl=0.01: {Cwrong*GPA:.3f} GPa")
print(f"metal: {nocc} of {N0} states, star size {int(star.sum())}, occupied {m}, max slope {sl[-1]:.5f} Ha")
print(f"metal: kink = {kink:.5e} Ha, kT = {kT} Ha, smeared F'' = {F2:.5f} Ha")
for dl in (.02, .01, .005):
    print(f"metal dl={dl}: band curvature/V sharp {xk(dl)/dl/V*GPA:.2f}, kink part "
          f"{kink/dl/V*GPA:.2f}, smeared {smooth(dl)/V*GPA:.2f} GPa")
print("all tests passed")
```

Printed output:

```
a = 6.0 bohr, V = 216 bohr^3, D = 0.1 Ha, t0 = 0.03 Ha
beta = 3.0, lam = 12.0, r_min = 4.4 a, N_max = 128
1 Ha/bohr^3 = 29421.0 GPa
A (zero pressure) = 2.636778e-03 Ha
converged band energy = -0.25246957 Ha
C44 converged = 6.348317e-04 Ha/bohr^3 = 18.677 GPa
y0 = 0.4055, decay rate 2 y0 = 0.8109, K = 0.5571 Ha
L0: rows [[6, 0, 0], [0, 6, 0], [3, 3, 3]], N = 108, N_irr = 10, shortest = 5.1962 a
L0: eps = 3.0612e-05 Ha, eps' = -1.1649e-17 Ha, eps'' = -2.3771e-04 Ha
L+: rows [[24, 0, 0], [19, 1, 0], [12, 0, 4]], N = 96, N_irr = 24, shortest = 4.9072 a
L+: eps = -4.7622e-05 Ha, eps' = -2.3073e-04 Ha, eps'' = 1.0139e-04 Ha
L-: rows [[24, 0, 0], [5, 1, 0], [12, 0, 4]], N = 96, N_irr = 24, shortest = 4.9072 a
L-: eps = -4.7622e-05 Ha, eps' = 2.3073e-04 Ha, eps'' = 1.0139e-04 Ha
L0 under strained group: N_irr = 26
eps''/eps: L0 -7.77, L+ -2.13
fixed-grid limit eps''/V: L0 -0.0324 GPa, L+ 0.0138 GPa
step J = -7.8234e-05 Ha, crossover strain = 0.811
|J| allowed for 1% of C44 at dl=0.01: 6.856e-08 Ha
dl=0.02: C44 conv 18.698, fixed L0 18.665, fixed L+ 18.712, regenerated -37.703 GPa
dl=0.02: regen error -56.401; terms -53.281, -3.143, 0.014 GPa
dl=0.01: C44 conv 18.682, fixed L0 18.650, fixed L+ 18.696, regenerated -200.708 GPa
dl=0.01: regen error -219.391; terms -213.123, -6.286, 0.014 GPa
dl=0.005: C44 conv 18.679, fixed L0 18.646, fixed L+ 18.692, regenerated -846.370 GPa
dl=0.005: regen error -865.048; terms -852.493, -12.571, 0.014 GPa
remainder ratios on halving dl: fixed 3.993, 3.996; regenerated 2.002
4^3 grid: eps = 4.223e-04 Ha, eps''/V = -4.415e-01 GPa
8^3 grid: eps = 3.224e-06 Ha, eps''/V = -7.651e-03 GPa
12^3 grid: eps = 4.776e-08 Ha, eps''/V = -1.837e-04 GPa
16^3 grid: eps = 9.313e-10 Ha, eps''/V = -4.981e-06 GPa
C44 with cubic irreducible set reused, dl=0.01: 32.842 GPa
metal: 54 of 108 states, star size 12, occupied 11, max slope 0.09261 Ha
metal: kink = -3.42997e-03 Ha, kT = 0.01 Ha, smeared F'' = -0.12616 Ha
metal dl=0.02: band curvature/V sharp -35.71, kink part -23.36, smeared -17.18 GPa
metal dl=0.01: band curvature/V sharp -59.07, kink part -46.72, smeared -17.18 GPa
metal dl=0.005: band curvature/V sharp -105.79, kink part -93.44, smeared -17.18 GPa
all tests passed
```
